# Metastability of a central screw dislocation in a freely twisting wire: test program

```python
# Result under test: a straight axial screw dislocation at distance x*R from the
# centre of a circular wire that is free to twist has energy per length
#   E = K [ln(R/r0) + ln(1-x^2) - (1-x^2)^2],  K = mu b^2/(4 pi),
# so the centre is a local minimum and x = sqrt(1-1/sqrt(2)) a maximum.
# mu: axial shear modulus, b: Burgers vector, R: wire radius, r0: core cut-off,
# alpha: twist per length. Tests use mu = b = R = 1; the example uses nm and eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

K_UNIT = 1 / (4 * np.pi)
CORE = 1e-4
nodes, weights = np.polynomial.legendre.leggauss(60)
angles = 2 * np.pi * np.arange(256) / 256


def strain(z, x):
    """Shear strains (du/dx, du/dy) of the dislocation and its image."""
    derivative = (1 / (z - x) - x / (x * z - 1)) / (2 * np.pi)
    return derivative.imag, derivative.real


def area_grid(x):
    """Points and area weights of the section outside the core disc."""
    edge = -x * np.cos(angles) + np.sqrt(1 - (x * np.sin(angles))**2)
    span = np.log(edge / CORE)
    radius = CORE * np.exp(span[:, None] * (nodes + 1) / 2)
    area = radius**2 * span[:, None] / 2 * weights * (2 * np.pi / 256)
    return x + radius * np.exp(1j * angles)[:, None], area


def elastic_energy(x, alpha):
    """Strain energy per length, integrated directly over the section."""
    z, area = area_grid(x)
    gx, gy = strain(z, x)
    return 0.5 * np.sum(area * ((gx - alpha * z.imag)**2
                                + (gy + alpha * z.real)**2))


def relaxed(x, restraint=0.0):
    """Minimum over twist, with an optional external torsional spring."""
    best = minimize_scalar(lambda a: elastic_energy(x, a)
                           + 0.5 * restraint * a * a, bracket=(-0.5, 0.1))
    return best.fun, best.x


def formula(x):
    return np.log(1 / CORE) + np.log(1 - x*x) - (1 - x*x)**2


def rise(x):
    """Energy above the centred state, in units of K."""
    return 1 + np.log(1 - x*x) - (1 - x*x)**2


def slope(x):
    return 4 * x * (1 - x*x) - 2 * x / (1 - x*x)


# Field conditions: free surface, Burgers circuit, no net transverse force.
x_test = 0.5
rim = np.exp(1j * angles)
gx, gy = strain(rim, x_test)
assert np.max(abs(gx * rim.real + gy * rim.imag)) < 1e-12
loop = x_test + 0.2 * rim
gx, gy = strain(loop, x_test)
circuit = np.mean(-gx * np.sin(angles) + gy * np.cos(angles)) * 2*np.pi*0.2
assert abs(circuit - 1) < 1e-12
z, area = area_grid(x_test)
gx, gy = strain(z, x_test)
assert abs(np.sum(area * gx)) < 1e-7 and abs(np.sum(area * gy)) < 1e-7
torque_test = np.sum(area * (z.real * gy - z.imag * gx))
assert abs(torque_test - (1 - x_test**2) / 2) < 1e-6

# Energies and twist from direct integration against the derived formulas.
for x in (0.0, 0.2, 0.5, 0.7, 0.85):
    value, twist = relaxed(x)
    assert abs(value / K_UNIT - formula(x)) < 1e-5
    assert abs(twist + (1 - x*x) / np.pi) < 1e-5
    untwisted = elastic_energy(x, 0) / K_UNIT
    assert abs(untwisted - np.log((1 - x*x) / CORE)) < 1e-5
centre = relaxed(0.0)[0]
assert relaxed(0.1)[0] > centre
assert elastic_energy(0.1, 0) < elastic_energy(0, 0)

# Maximum, barrier and crossing radius without using the energy formula.
found = minimize_scalar(lambda x: -relaxed(x)[0], bounds=(0.2, 0.8),
                        method="bounded", options={"xatol": 1e-6})
x_max = np.sqrt(1 - 1 / np.sqrt(2))
barrier = (1 - np.log(2)) / 2
barrier_found = (-found.fun - centre) / K_UNIT
assert abs(found.x - x_max) < 1e-4
assert abs(barrier_found - barrier) < 1e-5
x_cross = brentq(rise, 0.6, 0.95)
cross_found = brentq(lambda x: relaxed(x)[0] - centre, 0.6, 0.85)
assert abs(x_cross - cross_found) < 1e-4

# An external restraint that is at rest at zero twist makes the centre unstable
# if it is stiffer than the wire. One attached after growth is at rest at the
# twist the wire already has, and does not destabilise the centre in this way.
wire_stiffness = np.pi / 2
for ratio, stable in ((0.8, True), (1.25, False)):
    spring = ratio * wire_stiffness
    change = relaxed(0.05, spring)[0] - relaxed(0.0, spring)[0]
    assert (change > 0) == stable

# Largest restoring force inside the barrier.
pull = minimize_scalar(lambda x: -slope(x), bounds=(0, x_max),
                       method="bounded")
x_pull, force_max = pull.x, -pull.fun
step = 1e-3
force_found = (relaxed(x_pull + step)[0]
               - relaxed(x_pull - step)[0]) / (2 * step * K_UNIT)
assert abs(force_found - force_max) < 1e-4

# Hexagonal section: map of the unit disc, f' = (1-w^6)^(-1/3).
count = 1 << 14
n = np.arange(count)
binomial = np.ones(count)
binomial[1:] = np.cumprod((n[1:] - 2 / 3) / n[1:])
series = binomial / (6 * n + 1)
harmonic = np.fft.ifft(abs(np.fft.fft(series, 4*count))**2).real[:count]
apothem = np.sum(series * (-1.0)**n)
side = 2 * apothem / np.sqrt(3)
assert abs(np.sum(series) / side - 1) < 1e-3  # slowly convergent corner sum
polar_moment = 5 * np.sqrt(3) / 8 * side**4
J_hex = polar_moment - 6 * np.pi * np.sum(n * harmonic**2)

# Second route: integrate the torsion function and the Green function.
J_area = torque_area = 0.0
m = 8192
radial, radial_weight = np.polynomial.legendre.leggauss(160)
for r, w in zip((radial + 1) / 2, radial_weight / 2):
    power = r**(6 * n[:m])
    position = r * m * np.fft.ifft(series[:m] * power)
    extension = 2 * (m * np.fft.ifft(harmonic[:m] * power)).real - harmonic[0]
    v = r**6 * np.exp(2j * np.pi * np.arange(m) / m)
    jacobian = abs(1 - v)**(-2 / 3)
    phi = (extension - abs(position)**2) / 2
    J_area += 2 * w * 2*np.pi * r * np.mean(phi * jacobian)
    torque_area += 2 * w * r * (-np.log(r)) * np.mean(jacobian)
assert abs(J_area / J_hex - 1) < 1e-3
assert abs(torque_area / (harmonic[0] / 2) - 1) < 1e-3


def hexagon_state(r, sign):
    """Energy/K and distance; sign -1 is towards a face, +1 a corner."""
    v = sign * r**6
    powers = v**n[:500]
    distance = r * np.sum(series[:500] * powers)
    h = 2 * np.sum(harmonic[:500] * powers) - harmonic[0]
    phi = (h - distance**2) / 2
    conformal_radius = (1 - r*r) * (1 - v)**(-1 / 3)
    return np.log(conformal_radius) - 2*np.pi*phi**2 / J_hex, distance


hex_results = []
for sign in (-1, 1):
    top = minimize_scalar(lambda r: -hexagon_state(r, sign)[0],
                          bounds=(0.2, 0.85), method="bounded")
    height = -top.fun - hexagon_state(0.0, sign)[0]
    hex_results.append((height, hexagon_state(top.x, sign)[1] / apothem))
    assert height > 0 and hexagon_state(0.05, sign)[0] > hexagon_state(0, sign)[0]

# Example: rough typical values for a c-axis GaN nanowire.
R, b, r0 = 20.0, 0.52, 0.2
mu_gpa, poisson, temperature = 100.0, 0.2, 1300.0
surface_modulus, friction_ratio = 5.0, 0.01
mu = mu_gpa * 1e9 * 1e-27 / const.e
K = mu * b*b / (4 * np.pi)
kT = const.k * temperature / const.e
twist_rate = b / (np.pi * R*R)
centre_energy = K * (np.log(R / r0) - 1)
assert centre_energy > 0

# Bowed escape: energy by quadrature and by the equilibrium line shape.
# The line tension is that of an isotropic solid. With typical constants, the
# elastic anisotropy of GaN raises the bow energy by about 33 to 45%.
tension = (1 + poisson) / (1 - poisson) * np.log(R / r0)


def bow_integrand(x):
    return np.sqrt(max(0.0, 2 * tension * rise(x)))


def line_shape(_, y):
    return [y[1], slope(y[0]) / tension,
            0.5 * tension * y[1]**2 + rise(y[0])]


def near_centre(_, y):
    return y[0] - 0.1


near_centre.terminal = True
bow = solve_ivp(line_shape, (0, 100), [x_cross, 0, 0], events=near_centre,
                rtol=1e-9, atol=1e-11)
assert bow.status == 1
part = quad(bow_integrand, 0.1, x_cross)[0]
assert abs(bow.y[2, -1] - part) < 1e-5
half_bow = K * R * quad(bow_integrand, 0, x_cross)[0]
bow_slope = np.max(abs(bow.y[1]))
bow_length = 2 * bow.t[-1] * R
assert bow_slope < 0.5

pull_stress = mu_gpa * b * force_max / (4 * np.pi * R)
friction_radius = b * force_max / (4 * np.pi * friction_ratio)
surface_effect = 4 * surface_modulus / (mu_gpa * 1e9 * R * 1e-9)

print(f"Maximum position, formula: {x_max:.6f} R")
print(f"Maximum position, direct integration: {found.x:.6f} R")
print(f"Barrier, formula: {barrier:.6f} K")
print(f"Barrier, direct integration: {barrier_found:.6f} K")
print(f"Radius where energy equals central value: {x_cross:.5f} R")
print(f"Largest restoring force: {force_max:.4f} K/R at {x_pull:.4f} R")
print(f"Input wire radius R: {R:.1f} nm")
print(f"Input Burgers vector b: {b:.2f} nm")
print(f"Input core cut-off r0: {r0:.2f} nm")
print(f"Input shear modulus (rough): {mu_gpa:.0f} GPa")
print(f"Input temperature (rough): {temperature:.0f} K")
print(f"Energy scale K: {K:.3f} eV/nm")
print(f"Central energy above dislocation-free wire: {centre_energy:.2f} eV/nm")
print(f"Radius of maximum: {x_max*R:.3f} nm = {x_max*R*10:.2f} angstrom")
print(f"Barrier: {barrier*K:.3f} eV/nm = {barrier*K/10:.4f} eV/angstrom")
print(f"Crossing radius: {x_cross*R:.2f} nm")
print(f"Twist rate, centred: {np.degrees(twist_rate)*1000:.2f} degree/um")
print(f"Twist rate at maximum / centred: {1-x_max**2:.4f}")
print(f"Twist strain at surface, centred: {twist_rate*R:.5f}")
print(f"Squared twist strain (finite-twist scale): {(twist_rate*R)**2:.2e}")
print(f"Thermal energy kT: {kT:.4f} eV")
print(f"Hexagon torsion constant J/side^4: {J_hex/side**4:.4f}")
for name, (height, place) in zip(("face", "corner"), hex_results):
    print(f"Hexagon barrier towards {name}: {height:.4f} K")
    print(f"Hexagon maximum towards {name}: {place:.4f} centre-face distance")
print(f"Input Poisson ratio (rough): {poisson:.2f}")
print(f"Line tension (isotropic, rough): {tension:.2f} K")
print(f"Bowed escape energy, interior (rough): {2*half_bow:.0f} eV")
print(f"Bowed escape energy, free end (rough): {half_bow:.0f} eV")
print(f"Free-end escape energy / kT (rough): {half_bow/kT:.0f}")
print(f"Largest slope of bowed line: {bow_slope:.3f}")
print(f"Bow length between points at 0.1 R: {bow_length:.1f} nm")
print(f"Input surface shear modulus (assumed): {surface_modulus:.1f} N/m")
print(f"Relative surface torsional stiffness: {surface_effect:.4f}")
print(f"Largest elastic stress towards centre: {pull_stress:.4f} GPa")
print(f"Input lattice friction (assumed): {friction_ratio*mu_gpa:.2f} GPa")
print(f"Wire radius where pull equals friction: {friction_radius:.2f} nm")
print("OK")
```

It prints:

```
Maximum position, formula: 0.541196 R
Maximum position, direct integration: 0.541196 R
Barrier, formula: 0.153426 K
Barrier, direct integration: 0.153426 K
Radius where energy equals central value: 0.74110 R
Largest restoring force: 0.4360 K/R at 0.3226 R
Input wire radius R: 20.0 nm
Input Burgers vector b: 0.52 nm
Input core cut-off r0: 0.20 nm
Input shear modulus (rough): 100 GPa
Input temperature (rough): 1300 K
Energy scale K: 13.430 eV/nm
Central energy above dislocation-free wire: 48.42 eV/nm
Radius of maximum: 10.824 nm = 108.24 angstrom
Barrier: 2.061 eV/nm = 0.2061 eV/angstrom
Crossing radius: 14.82 nm
Twist rate, centred: 23.71 degree/um
Twist rate at maximum / centred: 0.7071
Twist strain at surface, centred: 0.00828
Squared twist strain (finite-twist scale): 6.85e-05
Thermal energy kT: 0.1120 eV
Hexagon torsion constant J/side^4: 1.0355
Hexagon barrier towards face: 0.1442 K
Hexagon maximum towards face: 0.5442 centre-face distance
Hexagon barrier towards corner: 0.1560 K
Hexagon maximum towards corner: 0.5786 centre-face distance
Input Poisson ratio (rough): 0.20
Line tension (isotropic, rough): 6.91 K
Bowed escape energy, interior (rough): 382 eV
Bowed escape energy, free end (rough): 191 eV
Free-end escape energy / kT (rough): 1707
Largest slope of bowed line: 0.211
Bow length between points at 0.1 R: 191.8 nm
Input surface shear modulus (assumed): 5.0 N/m
Relative surface torsional stiffness: 0.0100
Largest elastic stress towards centre: 0.0902 GPa
Input lattice friction (assumed): 1.00 GPa
Wire radius where pull equals friction: 1.80 nm
OK
```
